Vacancy pinning of the Fermi level in ZnO: limits and scaling

Premises

Oxygen vacancies are donors of charge +q₁, zinc vacancies acceptors of charge −q₂. They are dilute, in equilibrium at fixed chemical potentials, and the only charged defects. With E_F measured from the valence-band maximum, their formation energies are a + q₁E_F and b − q₂E_F, where a and b do not depend on temperature. For site densities Nᵢ, degeneracies gᵢ and Aᵢ = qᵢNᵢgᵢ, the charge densities are

q₁n₁ = A₁ exp[−(a + q₁E_F)/kT]
q₂n₂ = A₂ exp[−(b − q₂E_F)/kT]

Pause: what balances when free carriers are far fewer?

q₁n₁ = q₂n₂. Taking logarithms, with r = A₁/A₂:

E* = [b − a + kT ln r]/(q₁ + q₂)

Inserting E* gives the common charge density

C = (A₁^q₂ A₂^q₁)^(1/(q₁+q₂)) exp(−E_d/kT)
E_d = (q₂a + q₁b)/(q₁ + q₂)

Energies and charges

E*/kT depends on (b − a)/kT, ln r and q₁ + q₂.

• kT|ln r| ≪ |b − a|: E* approaches the line crossing E_x = (b − a)/(q₁ + q₂), with correction kT ln r/(q₁ + q₂).
• kT|ln r| ≫ |b − a|: the logarithm leads and E_x is the correction. The crossover is at kT = |b − a|/|ln r|.
• q₁ ≫ q₂: E_d ≈ b − (q₂/q₁)(b − a).
• q₂ ≫ q₁: E_d ≈ a + (q₁/q₂)(b − a). The two weights are equal at q₁ = q₂.

Free carriers

For nondegenerate bands with gap E_g,

n = N_c exp[−(E_g − E_F)/kT], p = N_v exp(−E_F/kT)

where N = 2(m kT/2πħ²)^(3/2) with each band's mass m. Let ν = n/C and η = p/C, both evaluated at E*, and x = (E_F − E*)/kT. Neutrality becomes

e^(−q₁x) + ηe^(−x) = e^(q₂x) + νe^x

Pause: which way do a few electrons push E_F?

Down. To first order in ν and η, x ≈ (η − ν)/(q₁ + q₂).

For ν ≫ 1 and η = 0, donors balance electrons, and the acceptors supply the correction:

x ≈ −ln ν/(q₁ + 1) − ν^(−(q₁+q₂)/(q₁+1))/(q₁ + 1)

For holes, exchange q₁ with q₂, replace ν by η and reverse the sign of x.

Pause: where do electrons equal the acceptor charge?

There e^(−q₁x) = 2e^(q₂x), so x = −ln 2/(q₁ + q₂) and ν_c = 2^(−(q₂−1)/(q₁+q₂)).

Temperature enters through ν ∝ T^(3/2) exp(−D/kT), D = E_g − E_x − E_d. Cooling removes ν if D > 0; for kT ≫ |D|, ν ∝ T^(3/2)(1 − D/kT). The crossover is at kT = |D|. For η, D is E_x − E_d.

Numbers for ZnO

Compiled values are the lattice constants 3.25 Å and 5.207 Å (arXiv:1206.3780), E_g = 3.44 eV (Miglio 2020) and electron mass 0.24 mₑ (Karazhanov 2005). The model keeps them fixed at 1000 K. It assumes a = −2.8 eV, b = 5.2 eV, q₁ = q₂ = 2, g₁ = g₂ = 1 and a hole mass of 1 mₑ.

Two formula units per wurtzite cell give N₁ = N₂ = 4.20 × 10²² cm⁻³. Hence r = 1, and the model gives:

• E* = 2.00 eV, E_d = 1.20 eV
• n₁ = n₂ = 3.76 × 10¹⁶ cm⁻³
• ν = 1.32 × 10⁻⁵, η = 1.69 × 10⁻⁷
• carrier shift of E_F: −2.81 × 10⁻⁴ meV

A tenfold r would raise E* by 49.6 meV. Since D = 0.240 eV for electrons and 0.800 eV for holes, cooling in equilibrium tightens the pinning.

Last prediction: what happens if a and b both rise by Δ?

E* stays, while ν grows by exp(Δ/kT). With holes left out, the crossover needs Δ = kT ln(ν_c/ν) = 0.953 eV, which puts E_d at 2.15 eV.